Maxwell-Wagner relaxation and static capacitance of two leaky dielectric layers

**Definitions and conventions**

Two uniform, flat layers lie in series between metal plates. Layer j (j = 1, 2) has thickness d_j, permittivity ε_j > 0 and ohmic conductivity σ_j ≥ 0, all constant in time and independent of frequency and field. At least one layer conducts. Fields and currents are positive from plate 1 through layer 1 and layer 2 to plate 2. All capacitances, conductances, charges and currents are per unit area:

C_j = ε_j/d_j, G_j = σ_j/d_j.

Three combinations recur:

C_Σ = C1 + C2, G_Σ = G1 + G2, M = C2G1 − C1G2.

Harmonic quantities vary as exp(iωt), and s stands for iω. The admittance Y is the terminal current divided by the total voltage V. The capacitance at frequency ω is

C(ω) = Im Y/ω,

which is what a bridge reports when it represents the sample as a capacitor and a conductance in parallel. Its limits for ω → 0 and ω → ∞ are the static capacitance C_0 and the high-frequency capacitance C_∞. In a leaky stack C_0 is in general not the charge on one plate divided by V, because the two plates can carry charges of different size.

The result, derived below in two ways, is

Y = G_dc + sC_∞ + sΔC/(1 + sτ), (1)

G_dc = G1G2/G_Σ, C_∞ = C1C2/C_Σ, τ = C_Σ/G_Σ,

ΔC = C_0 − C_∞ = M²/(C_Σ G_Σ²) ≥ 0. (2)

**First derivation: harmonic currents**

In one dimension the sum of conduction and displacement current is the same at every depth, since its divergence vanishes. In layer j this sum is σ_jE_j + sε_jE_j. With E_j = V_j/d_j, the layer admittance is

y_j = G_j + sC_j.

The layers carry the same total current and their voltages add, so 1/Y = 1/y1 + 1/y2, or

Y = y1y2/(y1 + y2) = [G1G2 + s(C1G2 + C2G1) + s²C1C2]/(G_Σ + sC_Σ).

The ratio of the constant terms is G_dc, and the ratio of the highest powers is sC_∞. To find what remains after removing both, multiply them by the denominator:

(G_dc + sC_∞)(G_Σ + sC_Σ) = G1G2 + s(G_dcC_Σ + C_∞G_Σ) + s²C1C2.

The constant and quadratic terms cancel on subtraction, leaving

Y − G_dc − sC_∞ = sB/(G_Σ + sC_Σ) = s(B/G_Σ)/(1 + sτ),

B = C1G2 + C2G1 − G1G2C_Σ/G_Σ − C1C2G_Σ/C_Σ.

This is equation (1) with ΔC = B/G_Σ. To find the sign of B, set a = C1G2 and b = C2G1, and multiply B by C_ΣG_Σ:

B C_ΣG_Σ = (a + b)C_ΣG_Σ − G1G2C_Σ² − C1C2G_Σ².

Each product is expanded in a and b:

C_ΣG_Σ = a + b + C1G1 + C2G2,

G1G2C_Σ² = aC1G1 + 2ab + bC2G2,

C1C2G_Σ² = bC1G1 + 2ab + aC2G2.

The last two lines add up to (a + b)(C1G1 + C2G2) + 4ab. Therefore

B C_ΣG_Σ = (a + b)² − 4ab = (a − b)² = M²,

and ΔC = B/G_Σ = M²/(C_ΣG_Σ²), which is equation (2). The static capacitance can also be read from the expansion of Y to first order in s:

C_0 = (C1G2 + C2G1)/G_Σ − G1G2C_Σ/G_Σ² = (C1G2² + C2G1²)/G_Σ². (3)

The gap is a square divided by positive quantities. It vanishes if and only if C1G2 = C2G1. Both sides contain the factor 1/(d1d2), so the thicknesses drop out:

ε1σ2 = ε2σ1. (4)

If both layers conduct, this means ε1/σ1 = ε2/σ2. If just one conducts, (4) cannot hold and the gap is positive. If neither conducted, Y would be sC_∞ at every frequency and there would be no relaxation.

Separating (1) into real and imaginary parts gives

C(ω) = C_∞ + ΔC/(1 + ω²τ²),

[Re Y − G_dc]/ω = ΔC ωτ/(1 + ω²τ²).

The second expression, the relaxation loss, peaks at ωτ = 1 with height ΔC/2. When both layers conduct, τ is an average of the layer times τ_j = ε_j/σ_j = C_j/G_j, weighted by conductance:

τ = (G1τ1 + G2τ2)/(G1 + G2).

**Second derivation: charging of the interface**

Let the stack be uncharged and apply a constant voltage V at t = 0. Gauss's law at the interface gives its charge as the jump in displacement,

q = ε2E2 − ε1E1 = C2V2 − C1V1.

With V1 + V2 = V, this yields

V1 = (C2V − q)/C_Σ, V2 = (C1V + q)/C_Σ.

Layer 1 delivers the conduction current G1V1 to the interface and layer 2 removes G2V2, so

dq/dt = G1V1 − G2V2 = MV/C_Σ − q/τ.

A finite conduction current moves no charge in zero time, so q = 0 just after the step and the voltage first divides capacitively. The solution is

q(t) = q_f[1 − exp(−t/τ)], q_f = τMV/C_Σ = MV/G_Σ.

The interface charges because the capacitive division does not generally give equal conduction currents. Charge accumulates until the currents agree, which happens at V1 = G2V/G_Σ and V2 = G1V/G_Σ. During the relaxation

V1 = G2V/G_Σ + (q_f/C_Σ) exp(−t/τ).

The terminal current for t > 0 is G1V1 + C1dV1/dt. Inserting V1 gives

I = G_dcV + (q_f/C_Σ)(G1 − C1/τ) exp(−t/τ).

The bracket is G1 − C1G_Σ/C_Σ = M/C_Σ. With q_f = MV/G_Σ, the amplitude becomes M²V/(C_Σ²G_Σ) = ΔC V/τ. The step itself delivers the charge C_∞V at once, so the complete current is

I(t) = C_∞V δ(t) + G_dcV + (ΔC V/τ) exp(−t/τ), t ≥ 0.

For a linear system the admittance is s times the Laplace transform of I/V for a step:

Y = s[C_∞ + G_dc/s + (ΔC/τ)/(s + 1/τ)] = sC_∞ + G_dc + sΔC/(1 + sτ).

This is equation (1) again. Integrating I − G_dcV over time gives C_∞V + ΔC V = C_0V. The static capacitance therefore measures all charge passed through the terminals beyond steady leakage.

The energy shows why the gap cannot be negative. Completing the square at fixed V gives

C1V1² + C2V2² = C_∞V² + C_Σ(V1 − C2V/C_Σ)² = C_∞V² + q²/C_Σ.

The capacitive division, with q = 0, has the least energy for a given V. In the final state the left side is (C1G2² + C2G1²)V²/G_Σ² = C_0V², by equation (3). Hence the stored energy is C_0V²/2, and

ΔC = q_f²/(C_ΣV²).

The excess capacitance is zero when the interface stays neutral, and positive for interface charge of either sign.

The plate charges behave differently. Their magnitudes per volt are

C1V1/V = C_∞ − C1q/(C_ΣV), C2V2/V = C_∞ + C2q/(C_ΣV).

Unless q = 0, one lies above C_∞ and the other below it. A statement that static capacitance exceeds C_∞ would therefore be false if capacitance meant the charge on an arbitrarily chosen plate.

**Titania on alumina**

Take 40 nm of titania (layer 1) on 10 nm of alumina (layer 2), with relative permittivities 40 and 9 and conductivities 10⁻⁵ and 10⁻¹³ S/cm. The layer capacitances are 0.885 and 0.797 μF/cm². The conductances are

G1 = 10⁻⁵/(4×10⁻⁶) = 2.5 S/cm², G2 = 10⁻¹³/10⁻⁶ = 10⁻⁷ S/cm².

At high frequency

C_∞ = 0.885 × 0.797/(0.885 + 0.797) = 0.419 μF/cm².

Since G2 is negligible beside G1, equation (3) reduces to C_0 ≈ C2 = 0.797 μF/cm². The ratio is C_0/C_∞ ≈ 1 + C2/C1 = 1.90. The relaxation time is

τ = 1.682 μF/cm² / 2.5 S/cm² = 0.673 μs,

which puts the loss peak at 1/(2πτ) = 237 kHz. At that frequency the capacitance is 0.608 μF/cm², midway between its limits.

If the whole 50 nm film is treated as one dielectric, its relative permittivity is 23.7 at high frequency and 45 in the static limit. The latter exceeds the permittivity of both constituents. No material has become more polarizable: nearly all the voltage lies across 10 nm of alumina, while the conversion uses 50 nm, so the result is 9 × 50/10 = 45.

With a 20 mV step, the titania first takes 9.5 mV and the alumina 10.5 mV. Afterwards the alumina holds practically all 20 mV, and the interface charge is 0.797 × 0.020 = 0.0159 μC/cm². The alumina-side plate then carries 0.797 μF/cm² times V, whereas the titania-side plate carries about 4×10⁻⁸ μF/cm² times V. The counter-charge of the alumina-side plate now sits at the interface.

The matched case can be approached by changing σ2 while σ1, the thicknesses and the permittivities are held fixed. For σ2/σ1 = 0.01, 0.1, 0.225, 1 and 10, C_0 is 0.738, 0.479, 0.419, 0.599 and 0.843 μF/cm². The minimum is at 9/40 = 0.225, as (4) requires, and equals C_∞. For still larger σ2, equation (3) tends to C1, because the titania then holds the voltage.

The static limit must be read in the parallel representation. At low frequency Z = 1/(G_dc + iωC_0), and a series representation would report

−1/(ω Im Z) = C_0[1 + (G_dc/ωC_0)²],

which diverges as ω → 0. Here G_dc = ωC_0 at 0.02 Hz. At 1 kHz, far above that frequency and far below the loss peak, the parallel capacitance is already 0.797 μF/cm².

**What each derivation assumes**

Both derivations assume flat uniform layers, ohmic conduction, contacts without a voltage drop, and interface charge confined to a sheet. They use these assumptions differently.

The harmonic derivation needs one complex admittance per layer and never mentions interface charge. The series rule therefore survives if ε_j and σ_j depend on frequency, although the single relaxation term and equation (2) need not. It also extends directly to a laminate. Impedances add in any order, so repeated layers of two materials act as two layers with the summed thicknesses, as long as each thin layer keeps its bulk properties.

The step derivation needs constant ε_j and σ_j from the start, and uses superposition to pass from a step to a sinusoid. In return it gives the charges, fields and energy. Its energy minimum requires constant permittivities but not Ohm's law: with nonlinear leakage, the stored energy at fixed V still cannot fall below C_∞V²/2. The link between that energy and Im Y/ω was derived here for ohmic layers and cannot be carried over without a new argument.

The charge sheet is the assumption that most needs a length scale. Diffusion spreads the charge in titania over the Debye length L, where L² = ε1kT/(e²n) for a density n of singly charged carriers. For small signals the current is J = σ1E − D dρ/dx + sε1E, with ρ = ε1 dE/dx. The Einstein relation gives D = σ1L²/ε1, so

J = (σ1 + sε1)E − σ1L² d²E/dx².

In the static limit with blocking alumina, J = 0 and E = L² d²E/dx². An ohmic contact at x = 0 keeps ρ = 0 there, so E is proportional to cosh(x/L). The titania voltage is then L tanh(d1/L) times the field at the interface. No charge sheet remains there, so the displacement is the same on both sides of the interface. It equals C_0V, because the current through the blocking alumina is purely displacement current. Adding the two layer voltages and dividing by this displacement gives

1/C_0 = d2/ε2 + L tanh(d1/L)/ε1.

For L ≪ d1 and L/ε1 ≪ d2/ε2 this returns C_0 = C2. With n = 10¹⁹ cm⁻³ at 300 K, L is 2.4 nm. A finite-difference solution of the current equation gives C_0 = 0.756 μF/cm², 5% below the sheet-charge value and in agreement with this formula. It moves the loss peak from 237 to 257 kHz.

**The model beside a real film**

The parameters describe the regime of oxygen-deficient titania and alumina grown by atomic layer deposition. They are rough, and titania's conductivity can vary by orders of magnitude with preparation, moving τ in inverse proportion. The chosen n and σ1 imply a mobility of only about 6×10⁻⁶ cm²/(V s). This is meaningful if most of the charge sits in traps that exchange quickly with the conducting states. If they do not, the effective n is smaller, L grows as n^(−1/2), and the ohmic-layer model can fail. It is also doubtful for titania sublayers comparable with L. The contact is another weak point: band bending of 0.3 eV would deplete about 11.5 nm of titania. Treated as a blocking layer in series, this lowers the capacitance at 1 kHz to roughly 0.63 μF/cm², 21% below the ideal value; including diffusion lowers it to about 0.61 μF/cm². The numerical output labels the value 0.63 static, but it estimates a plateau at intermediate frequency. With drift and diffusion over the barrier and no tunnelling, the plateau sets in above a second relaxation near 70 Hz. That frequency rises steeply as the barrier falls: for 0.2 eV the layer hardly blocks at 1 kHz, where the capacitance is still about 0.73 μF/cm². In the limit ω → 0 the part of the reduction caused by the depleted layer disappears, because that layer still conducts far better than the alumina. Losing 0.5 nm of alumina to mixing would raise C_0 by 5% if the mixed layer conducts far better than alumina; an insulating mixed layer changes it less, by an amount set by its thickness and permittivity: about +3% for 0.5 nm of relative permittivity 20 to 25, and between −1% and +2% for a 1 nm layer, drawn half from each oxide, of permittivity 15 to 30. If both conductivities had an activation energy of 0.3 eV, heating to 358 K would shorten τ to 0.10 μs. With 20 mV across the alumina, Poole–Frenkel barrier lowering, estimated with an optical relative permittivity of 3, raises its leakage current by a factor of up to about 11, and the differential conductance seen by a small signal by up to about 24. Either factor alters C_0 by only one or two parts in a million, but G_dc would rise by nearly the same factor. The bound grows steeply with field, so these figures do not carry over to a bias of volts. For a rough breakdown field of 7 MV/cm, the alumina limits the steady bias to about 7 V, provided it still holds nearly all the voltage. This fails in the polarity that depletes the titania beside it, where the titania takes a substantial share. The remaining estimates are in the numerical output.

Numbers as computed

```
titania thickness: 40 nm
alumina thickness: 10 nm
titania relative permittivity: 40
alumina relative permittivity: 9
titania conductivity: 1e-05 S/cm
alumina conductivity: 1e-13 S/cm
temperature: 300 K
probe voltage: 20 mV
titania capacitance C1: 0.8854 uF/cm2
alumina capacitance C2: 0.7969 uF/cm2
titania eps/sigma: 0.3542 us
alumina eps/sigma: 7.969 s
high-frequency capacitance: 0.4194 uF/cm2
static capacitance: 0.7969 uF/cm2
static / high-frequency ratio: 1.9
effective permittivity, high frequency: 23.68
effective permittivity, static: 45
relaxation time: 0.6729 us
relaxation frequency: 236.5 kHz
dc conductance: 1e-07 S/cm2
frequency where leakage equals w*C_static: 0.01997 Hz
at 1 kHz: C = 0.7969, G/w = 0.0016 uF/cm2
at 100 kHz: C = 0.7396, G/w = 0.1354 uF/cm2
at 236.5 kHz: C = 0.6081, G/w = 0.1887 uF/cm2
at 1000 kHz: C = 0.4394, G/w = 0.0845 uF/cm2
at 1e+05 kHz: C = 0.4194, G/w = 0.0009 uF/cm2
titania voltage just after step: 9.474 mV
alumina voltage just after step: 10.53 mV
titania voltage at dc: 8e-07 mV
alumina voltage at dc: 20 mV
alumina field at dc: 0.02 MV/cm
titania-side plate charge / V at dc: 3.542e-08 uF/cm2
alumina-side plate charge / V at dc: 0.7969 uF/cm2
interface charge at dc: 0.01594 uC/cm2
static C at sigma2/sigma1 = 0.01: 0.7381 uF/cm2
static C at sigma2/sigma1 = 0.1: 0.4788 uF/cm2
static C at sigma2/sigma1 = 0.225: 0.4194 uF/cm2
static C at sigma2/sigma1 = 1: 0.5985 uF/cm2
static C at sigma2/sigma1 = 10: 0.8432 uF/cm2
assumed titania charge density: 1e+19 cm-3
titania Debye length: 2.391 nm
static C with diffusion: 0.7562 uF/cm2
loss-peak frequency with diffusion: 256.9 kHz
depletion width for 0.3 eV contact barrier: 11.52 nm
static C if that layer blocks: 0.6329 uF/cm2
static C change for 0.5 nm thinner alumina: 5.3 %
Poole-Frenkel upper bound on alumina conduction factor: 11
resulting relative change of static C: 8e-07
hopping nonlinearity in titania: 0.0075 %
tunnel / ohmic conductance of alumina: 8.4e-20
dc bias for 7 MV/cm in alumina: 7 V
charge density / band density of states (mass 3): 0.077
relaxation time at 358 K (0.3 eV activation): 0.1 us
50 ohm electrode RC time, 100 um dot: 1.6 ns
```
